# How a mobile indium adlayer speeds nitrogen diffusion on GaN(0001): a numerical check

```python
"""
Result under test: an In sheet free to slide over GaN(0001) lowers the N
hopping barrier far more than a rigid sheet locked atop Ga at 0.26 nm.
The sliding sheet cuts the barrier by a similar fraction when bonding is
made direction-blind; the directionality of the N 2p orbitals mainly
explains why the locked sheet does poorly.
Model: N has three p orbitals, each metal atom one radial orbital.
V = hopping, kappa = its decay rate, gap = metal level minus N level,
sigma = singular value of the N-metal coupling matrix.
Energies are in eV and lengths in angstrom inside the program.
The bare, locked and freely sliding sheets share all N-metal parameters.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import minimize

SPACING = 3.19
R_GA, R_IN = 1.95, 2.15
V_GA = 1.5
V_IN = V_GA * (R_GA / R_IN)**2
TEMPERATURE = 900.0
KT = sc.k * TEMPERATURE / sc.e
MASS_N = 14.007 * sc.atomic_mass
MASS_IN = 114.818 * sc.atomic_mass
BASE = dict(kappa=1.5, gap=0.0, height=2.6)

index = np.arange(-4, 5)
ii, jj = np.meshgrid(index, index, indexing="ij")
LATTICE = np.stack([SPACING * (ii + jj / 2),
                    SPACING * np.sqrt(3) / 2 * jj,
                    0.0 * ii], axis=-1).reshape(-1, 3)
LATTICE = LATTICE[np.linalg.norm(LATTICE, axis=1) < 7.5]
GA = LATTICE + np.array([SPACING / 2, 0, 0])
HOLLOW = np.array([0, -SPACING / (2 * np.sqrt(3))])


def repulsion_strength(hop, gap):
    s2 = 4 * hop**2 / 3
    return 3 / 8 * s2 / np.sqrt(s2 + gap**2 / 4)


def metal_terms(vectors, r0, hop, par):
    """Second-moment matrix and repulsion for metal atoms around N."""
    r = np.linalg.norm(vectors, axis=-1)
    decay = np.exp(-par["kappa"] * (r - r0))
    coupling = hop * decay[..., None] * vectors / r[..., None]
    moment = np.einsum("...ni,...nj->...ij", coupling, coupling)
    strength = repulsion_strength(hop, par["gap"])
    return moment, strength * np.sum(decay**4, axis=-1)


def eigenvalues3(m):
    """Eigenvalues of many symmetric 3 by 3 matrices, largest first."""
    q = (m[..., 0, 0] + m[..., 1, 1] + m[..., 2, 2]) / 3
    a, b, c = (m[..., k, k] - q for k in range(3))
    d, e, f = m[..., 0, 1], m[..., 0, 2], m[..., 1, 2]
    p = np.sqrt((a*a + b*b + c*c + 2 * (d*d + e*e + f*f)) / 6)
    p = np.maximum(p, 1e-12)
    det = a * (b*c - f*f) - d * (d*c - f*e) + e * (d*f - b*e)
    phi = np.arccos(np.clip(det / (2 * p**3), -1, 1)) / 3
    high = q + 2 * p * np.cos(phi)
    low = q + 2 * p * np.cos(phi + 2 * np.pi / 3)
    return high, 3 * q - high - low, low


def bond_energy(moment, gap):
    half = gap / 2
    return -2 * sum(np.sqrt(half**2 + np.maximum(x, 0)) - half
                    for x in eigenvalues3(moment))


def direct_energy(vectors, r0, hop, par):
    """Energy by diagonalizing the whole N-metal Hamiltonian."""
    vectors, r0, hop = map(np.asarray, (vectors, r0, hop))
    r = np.linalg.norm(vectors, axis=1)
    decay = np.exp(-par["kappa"] * (r - r0))
    n = len(r)
    h = np.zeros((n + 3, n + 3))
    h[:3, :3] = -par["gap"] / 2 * np.eye(3)
    h[3:, 3:] = par["gap"] / 2 * np.eye(n)
    h[3:, :3] = (hop * decay / r)[:, None] * vectors
    h[:3, 3:] = h[3:, :3].T
    levels = np.linalg.eigvalsh(h)
    bond = 2 * (levels[:3].sum() + 3 * par["gap"] / 2)
    rep = repulsion_strength(hop, par["gap"]) * decay**4
    return bond + rep.sum()


def cell_points(n):
    """Centroids of n*n equal parts of the triangle around a hollow."""
    corners = np.array([[-SPACING / 2, 0], [SPACING / 2, 0],
                        [0, -SPACING * np.sqrt(3) / 2]])
    bary = []
    for i in range(n):
        for j in range(n - i):
            bary.append([(i + 1/3) / n, (j + 1/3) / n])
            if i + j <= n - 2:
                bary.append([(i + 2/3) / n, (j + 2/3) / n])
    bary = np.array(bary)
    bary = np.column_stack([bary, 1 - bary.sum(axis=1)])
    return bary @ corners


def sheet_vectors(z, height, n_shift, n_angle):
    """In positions relative to N for all sheet shifts and angles."""
    frac = np.arange(n_shift) / n_shift - 0.5
    u, v = np.meshgrid(frac, frac, indexing="ij")
    shift = np.stack([SPACING * (u + v / 2),
                      SPACING * np.sqrt(3) / 2 * v], -1).reshape(-1, 2)
    flat = LATTICE[None, :, :2] + shift[:, None, :]
    turned = []
    for angle in np.arange(n_angle) * np.pi / (3 * n_angle):
        c, s = np.cos(angle), np.sin(angle)
        turned.append(flat @ np.array([[c, s], [-s, c]]))
    flat = np.concatenate(turned)
    out = np.empty((len(z),) + flat.shape[:2] + (3,))
    out[..., :2] = flat[None]
    out[..., 2] = (height - z)[:, None, None]
    return out


def channel(mode, par, n_cell=16, n_edge=41, n_z=27,
            n_shift=12, n_angle=6, z_range=(0.15, 1.95)):
    """Energies, barrier and transition-state rate through one edge."""
    z = np.linspace(*z_range, n_z)
    if mode == "sliding":
        vec = sheet_vectors(z, par["height"], n_shift, n_angle)
        m_in, rep_in = metal_terms(vec, R_IN, V_IN, par)

    def scan(points):
        lowest, weights, weakest, heights = [], [], [], []
        for x, y in points:
            pos = np.column_stack([np.full(n_z, x), np.full(n_z, y), z])
            vec_ga = GA[None] - pos[:, None]
            m, rep = metal_terms(vec_ga, R_GA, V_GA, par)
            if mode == "locked":
                vec_in = vec_ga + np.array([0, 0, par["height"]])
                add_m, add_rep = metal_terms(vec_in, R_IN, V_IN, par)
                m, rep = m + add_m, rep + add_rep
            m, rep = m[:, None], rep[:, None]
            if mode == "sliding":
                m, rep = m + m_in, rep + rep_in
            energy = bond_energy(m, par["gap"]) + rep
            place = np.unravel_index(np.argmin(energy), energy.shape)
            lowest.append(energy[place])
            boltz = np.exp(-(energy + 8) / KT)
            weights.append(boltz.mean(axis=1).sum() * (z[1] - z[0]))
            value = np.linalg.eigvalsh(m[place])[0]
            weakest.append(np.sqrt(max(value, 0)))
            heights.append(z[place[0]])
        return tuple(map(np.array, (lowest, weights, weakest, heights)))

    dx = SPACING / n_edge
    xs = -SPACING / 2 + dx * (np.arange(n_edge) + 0.5)
    edge = scan(np.column_stack([xs, 0 * xs]))
    cell = scan(cell_points(n_cell))
    area = np.sqrt(3) / 4 * SPACING**2 / n_cell**2
    speed = np.sqrt(sc.k * TEMPERATURE / (2 * np.pi * MASS_N)) * 1e10
    rate = speed * edge[1].sum() * dx / (cell[1].sum() * area)
    b, w = np.argmin(edge[0]), np.argmin(cell[0])
    return dict(well=cell[0][w], bridge=edge[0][b],
                barrier=edge[0][b] - cell[0][w], rate=rate,
                weak_well=cell[2][w], weak_bridge=edge[2][b],
                z_well=cell[3][w], z_bridge=edge[3][b])


# The fast energy agrees with diagonalization, including unequal levels.
rng = np.random.default_rng(4)
trial = dict(BASE, gap=1.7)
for _ in range(10):
    sample = rng.normal(size=(5, 3))
    sample *= (2.1 / np.linalg.norm(sample, axis=1))[:, None]
    m, rep = metal_terms(sample, R_GA, V_GA, trial)
    fast = bond_energy(m, trial["gap"]) + rep
    full = direct_energy(sample, R_GA, V_GA, trial)
    assert abs(fast - full) < 1e-5

# Closed coupling values for isolated hollow and bridge contacts.
theta = 1.1
for count in (2, 3):
    azimuth = 2 * np.pi * np.arange(count) / count
    rows = V_GA * np.column_stack([np.sin(theta) * np.cos(azimuth),
                                   np.sin(theta) * np.sin(azimuth),
                                   np.full(count, np.cos(theta))])
    side = count * V_GA**2 * np.sin(theta)**2
    up = count * V_GA**2 * np.cos(theta)**2
    formula = [side, 0, up] if count == 2 else [side/2, side/2, up]
    found = np.linalg.eigvalsh(rows.T @ rows)
    assert np.allclose(found, np.sort(formula), atol=1e-12)

# The repulsion formula puts fourfold equilibrium at the chosen length.
tetra = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
tetra = tetra / np.sqrt(3)
for gap in (0.0, 2.0):
    par = dict(BASE, gap=gap)
    for r0, hop in ((R_GA, V_GA), (R_IN, V_IN)):
        plus = direct_energy(tetra * (r0 + 1e-4), r0, hop, par)
        minus = direct_energy(tetra * (r0 - 1e-4), r0, hop, par)
        assert abs((plus - minus) / 2e-4) < 1e-5

# Turn an In pair about the vertical axis without changing any distance.
n_height = 1.1
n_position = np.array([0, 0, n_height])
rise = BASE["height"] - n_height
pair_x = np.array([[SPACING/2, 0, rise], [-SPACING/2, 0, rise]])
pair_y = pair_x[:, [1, 0, 2]]
ga_vectors = GA - n_position
bare_fixed = direct_energy(ga_vectors, R_GA, V_GA, BASE)
lengths = np.r_[np.full(len(GA), R_GA), [R_IN, R_IN]]
hops = np.r_[np.full(len(GA), V_GA), [V_IN, V_IN]]
gain_x, gain_y = (bare_fixed - direct_energy(
    np.vstack([ga_vectors, pair]), lengths, hops, BASE)
    for pair in (pair_x, pair_y))
assert gain_y > gain_x + 0.2

bare = channel("bare", BASE)
locked = channel("locked", BASE)
sliding = channel("sliding", BASE)
finer = channel("sliding", BASE, n_z=33, n_shift=16, n_angle=8)
above = channel("sliding", BASE, n_cell=7, n_edge=21,
                z_range=(BASE["height"] + 0.3, BASE["height"] + 2.1))

# Continuous minimization checks the bare grid barrier.
def bare_energy(position):
    return direct_energy(GA - np.asarray(position), R_GA, V_GA, BASE)


options = dict(xatol=1e-6, fatol=1e-10, maxiter=2000)
well = minimize(bare_energy, [*HOLLOW, 0.65], method="Nelder-Mead",
                options=options)
gate = minimize(lambda p: bare_energy([p[0], 0, p[1]]), [0.03, 1.1],
                method="Nelder-Mead", options=options)
bare_continuous = gate.fun - well.fun
assert abs(bare_continuous - bare["barrier"]) < 0.03


def hessian(function, point, step=0.01):
    point = np.asarray(point)
    n = len(point)
    shifts = step * np.eye(n)
    result = np.empty((n, n))
    for i in range(n):
        for j in range(n):
            result[i, j] = sum(
                si * sj * function(point + si*shifts[i] + sj*shifts[j])
                for si in (-1, 1) for sj in (-1, 1)) / (4 * step**2)
    return result


h_well = hessian(bare_energy, well.x)
h_gate = hessian(lambda p: bare_energy([p[0], 0, p[1]]), gate.x)
assert np.linalg.eigvalsh(h_well)[0] > 0
assert np.linalg.eigvalsh(h_gate)[0] > 0
stiffness = np.linalg.det(h_well) / np.linalg.det(h_gate)
attempt = np.sqrt(stiffness * sc.e * 1e20 / MASS_N) / (2 * np.pi)
harmonic_rate = attempt * np.exp(-bare_continuous / KT)
assert 0.5 < bare["rate"] / harmonic_rate < 2.0

# Directional bonding must separate the two kinds of In sheet.
saving = bare["barrier"] - sliding["barrier"]
locked_saving = bare["barrier"] - locked["barrier"]
assert saving > 0.2
assert locked_saving < 0.5 * saving
assert sliding["rate"] > 10 * bare["rate"]
assert sliding["weak_bridge"] > 1.3 * max(
    bare["weak_bridge"], locked["weak_bridge"])
assert sliding["well"] < above["well"]
assert abs(finer["barrier"] - sliding["barrier"]) < 0.05
assert abs(np.log(finer["rate"] / sliding["rate"])) < 0.2

# The slow mode of hopping on a honeycomb checks the diffusion formula.
hop_length = SPACING / np.sqrt(3)
angles = np.array([0, 2*np.pi/3, 4*np.pi/3])
steps = hop_length * np.column_stack([np.cos(angles), np.sin(angles)])
for direction in (0.0, 0.4):
    q = 0.01 / hop_length
    wave = q * np.array([np.cos(direction), np.sin(direction)])
    f = np.exp(1j * steps @ wave).sum()
    slow = np.linalg.eigvalsh([[3, -f], [-np.conj(f), 3]])[0]
    assert abs(slow / q**2 / (0.75 * hop_length**2) - 1) < 1e-3

print(f"Temperature: {TEMPERATURE:.0f} K; kT: {KT:.4f} eV")
print(f"Ga spacing: {SPACING/10:.3f} nm; hop: {hop_length/10:.4f} nm")
print(f"Ga-N, In-N reference lengths: {R_GA/10:.3f}, {R_IN/10:.3f} nm")
print(f"Ga-N, In-N hopping: {V_GA:.3f}, {V_IN:.3f} eV")
print(f"Hopping decay: {10*BASE['kappa']:.1f} nm^-1")
print(f"Level separation: {BASE['gap']:.1f} eV")
print(f"In sheet height: {BASE['height']/10:.3f} nm")
for r0, hop, name in ((R_GA, V_GA, "Ga"), (R_IN, V_IN, "In")):
    print(f"{name}-N repulsion strength: "
          f"{repulsion_strength(hop, 0):.4f} eV")
print(f"Fixed-bridge test, N height: {n_height/10:.3f} nm")
print(f"In pair in Ga-Ga plane, energy gain: {gain_x:.3f} eV")
print(f"In pair turned 90 degrees, energy gain: {gain_y:.3f} eV")
for name, result in (("Bare", bare), ("Locked In", locked),
                     ("Sliding In", sliding)):
    print(f"{name}: well, bridge energies: "
          f"{result['well']:.3f}, {result['bridge']:.3f} eV")
    print(f"{name}: barrier: {result['barrier']:.3f} eV")
    print(f"{name}: N height at well, bridge: "
          f"{result['z_well']/10:.3f}, {result['z_bridge']/10:.3f} nm")
    print(f"{name}: weakest coupling at well, bridge: "
          f"{result['weak_well']:.3f}, {result['weak_bridge']:.3f} eV")
    diffusion = 0.75 * result["rate"] * hop_length**2 * 1e-16
    print(f"{name}: rate per edge: {result['rate']:.3e} s^-1; "
          f"D: {diffusion:.3e} cm^2/s")
gain_well = bare["well"] - sliding["well"]
gain_bridge = bare["bridge"] - sliding["bridge"]
print(f"Sliding In gain at well, bridge: "
      f"{gain_well:.3f}, {gain_bridge:.3f} eV")
print(f"Barrier saving, sliding and locked: "
      f"{saving:.3f}, {locked_saving:.3f} eV")
print(f"Sliding/bare rate ratio: {sliding['rate']/bare['rate']:.3e}")
print(f"Ratio from barriers alone: {np.exp(saving/KT):.3e}")
print(f"Lowest N energy above sheet: {above['well']:.3f} eV")
print(f"Bare barrier, continuous search: {bare_continuous:.3f} eV")
print(f"Bare harmonic attempt frequency: {attempt:.3e} s^-1")
print(f"Bare harmonic rate per edge: {harmonic_rate:.3e} s^-1")
print(f"Finer-grid sliding barrier: {finer['barrier']:.3f} eV; "
      f"rate: {finer['rate']:.3e} s^-1")

variants = (("Level separation 2 eV", dict(gap=2.0)),
            ("Level separation 4 eV", dict(gap=4.0)),
            ("Sheet height 0.24 nm", dict(height=2.4)),
            ("Sheet height 0.28 nm", dict(height=2.8)),
            ("Hopping decay 12 nm^-1", dict(kappa=1.2)))
for label, change in variants:
    par = dict(BASE, **change)
    pair = [channel(mode, par, n_cell=7, n_edge=21)["barrier"]
            for mode in ("bare", "sliding")]
    print(f"{label}: bare, sliding barriers: "
          f"{pair[0]:.3f}, {pair[1]:.3f} eV")

step = 0.01
curve = (bare_energy([gate.x[0], step, gate.x[1]])
         + bare_energy([gate.x[0], -step, gate.x[1]])
         - 2 * gate.fun) / step**2
assert curve < 0
omega = np.sqrt(-curve * sc.e * 1e20 / MASS_N)
wigner = 1 + (sc.hbar * omega / (sc.k * TEMPERATURE))**2 / 24
speed_n = np.sqrt(sc.k * TEMPERATURE / MASS_N) * 1e10
speed_in = np.sqrt(sc.k * TEMPERATURE / MASS_IN) * 1e10
print(f"Bare tunnelling factor (Wigner): {wigner:.4f}")
print(f"Sliding barrier/kT: {sliding['barrier']/KT:.2f}")
print(f"Bare minus sliding barrier: {saving:.3f} eV")
print(f"N time to cross half a hop: "
      f"{hop_length/2/speed_n*1e12:.3f} ps")
print(f"In time to move a quarter spacing: "
      f"{SPACING/4/speed_in*1e12:.3f} ps")
print(f"N mean wait, sliding In: {1e12/(3*sliding['rate']):.3f} ps")
print("OK")
```

Running it gives:

```
Temperature: 900 K; kT: 0.0776 eV
Ga spacing: 0.319 nm; hop: 0.1842 nm
Ga-N, In-N reference lengths: 0.195, 0.215 nm
Ga-N, In-N hopping: 1.500, 1.234 eV
Hopping decay: 15.0 nm^-1
Level separation: 0.0 eV
In sheet height: 0.260 nm
Ga-N repulsion strength: 0.6495 eV
In-N repulsion strength: 0.5343 eV
Fixed-bridge test, N height: 0.110 nm
In pair in Ga-Ga plane, energy gain: 0.759 eV
In pair turned 90 degrees, energy gain: 1.717 eV
Bare: well, bridge energies: -6.749, -5.494 eV
Bare: barrier: 1.255 eV
Bare: N height at well, bridge: 0.070, 0.105 nm
Bare: weakest coupling at well, bridge: 0.898, 0.442 eV
Bare: rate per edge: 9.337e+05 s^-1; D: 2.375e-10 cm^2/s
Locked In: well, bridge energies: -7.618, -6.521 eV
Locked In: barrier: 1.098 eV
Locked In: N height at well, bridge: 0.091, 0.112 nm
Locked In: weakest coupling at well, bridge: 1.306, 0.551 eV
Locked In: rate per edge: 2.177e+06 s^-1; D: 5.538e-10 cm^2/s
Sliding In: well, bridge energies: -7.653, -7.347 eV
Sliding In: barrier: 0.306 eV
Sliding In: N height at well, bridge: 0.084, 0.119 nm
Sliding In: weakest coupling at well, bridge: 1.348, 1.289 eV
Sliding In: rate per edge: 2.309e+10 s^-1; D: 5.873e-06 cm^2/s
Sliding In gain at well, bridge: 0.904, 1.853 eV
Barrier saving, sliding and locked: 0.949, 0.157 eV
Sliding/bare rate ratio: 2.473e+04
Ratio from barriers alone: 2.065e+05
Lowest N energy above sheet: -5.828 eV
Bare barrier, continuous search: 1.253 eV
Bare harmonic attempt frequency: 1.163e+13 s^-1
Bare harmonic rate per edge: 1.115e+06 s^-1
Finer-grid sliding barrier: 0.278 eV; rate: 2.286e+10 s^-1
Level separation 2 eV: bare, sliding barriers: 0.754, 0.201 eV
Level separation 4 eV: bare, sliding barriers: 0.445, 0.103 eV
Sheet height 0.24 nm: bare, sliding barriers: 1.255, 0.387 eV
Sheet height 0.28 nm: bare, sliding barriers: 1.255, 0.368 eV
Hopping decay 12 nm^-1: bare, sliding barriers: 0.970, 0.321 eV
Bare tunnelling factor (Wigner): 1.0095
Sliding barrier/kT: 3.95
Bare minus sliding barrier: 0.949 eV
N time to cross half a hop: 0.126 ps
In time to move a quarter spacing: 0.312 ps
N mean wait, sliding In: 14.439 ps
OK
```
